# Why a larger LCAO basis lowers bands, and what truncation breaks: a numerical check

```python
"""Result under test: at fixed k, with exact matrices H and S of a fixed
Hamiltonian, each ordered LCAO level can only fall (or stay) when orbitals are
added, and never falls below the true level. Cutting the range of H or S removes
the guarantee of a floor; the fall on enlargement is guaranteed only while the
cut S is positive definite.
Model: H = -t d2/dx2 - mean_depth - v0 cos(2 pi x/a), t = hbar^2/2m.
Units: eV and angstrom. reach = largest cell distance kept in a lattice sum.
Orbitals, in order of addition: s(0.9), s(0.2), s(2.0), p(0.6), where the
number is the Gaussian exponent in 1/angstrom^2."""
from itertools import permutations
import numpy as np
from scipy import constants as con
from scipy.linalg import eigh, eig
from scipy.special import mathieu_a

t = con.hbar**2 / (2 * con.m_e * con.e) * 1e20
hartree = con.physical_constants["Hartree energy in eV"][0]
a, v0, mean_depth = 3.0, 10.0, 1.0
g = 2 * np.pi / a
orbitals = [("s", 0.9), ("s", 0.2), ("s", 2.0), ("p", 0.6)]
full = 7


def orbital(kind, alpha, x):
    """Normalized orbital and its derivative."""
    gauss = (2 * alpha / np.pi)**0.25 * np.exp(-alpha * x**2)
    if kind == "s":
        return gauss, -2 * alpha * x * gauss
    c = 2 * np.sqrt(alpha)
    return c * x * gauss, c * (1 - 2 * alpha * x**2) * gauss


# Real-space matrix elements by quadrature
x = np.linspace(-18, 18, 1801)
dx = x[1] - x[0]
potential = -mean_depth - v0 * np.cos(g * x)
home = [orbital(kind, al, x) for kind, al in orbitals]
f0 = np.array([f for f, d in home])
d0 = np.array([d for f, d in home])
s_cell, h_cell = {}, {}
for n in range(-full, full + 1):
    away = [orbital(kind, al, x - n * a) for kind, al in orbitals]
    f1 = np.array([f for f, d in away])
    d1 = np.array([d for f, d in away])
    s_cell[n] = f0 @ f1.T * dx
    h_cell[n] = (t * d0 @ d1.T + (f0 * potential) @ f1.T) * dx


def bloch(cells, k, reach=full, chosen=(0, 1, 2, 3)):
    m = sum(np.exp(1j * k * n * a) * cells[n] for n in range(-reach, reach + 1))
    m = (m + m.conj().T) / 2
    return m[np.ix_(chosen, chosen)]


def pair(k, size, h_reach=full, s_reach=full):
    chosen = tuple(range(size))
    return bloch(h_cell, k, h_reach, chosen), bloch(s_cell, k, s_reach, chosen)


def levels(h, s):
    return eigh(h, s, eigvals_only=True)


def plane_wave_h(k, m_max):
    m = np.arange(-m_max, m_max + 1)
    h = np.diag(t * (k + m * g)**2 - mean_depth)
    h = h - v0 / 2 * (np.eye(len(m), k=1) + np.eye(len(m), k=-1))
    return h, k + m * g


def true_levels(k):
    return np.linalg.eigvalsh(plane_wave_h(k, 14)[0])


ks = np.linspace(0, np.pi / a, 13)
k_mid, k_edge = ks[6], ks[12]

# Reference bands: convergence and the Mathieu characteristic value at k = 0
for k in ks:
    coarse = np.linalg.eigvalsh(plane_wave_h(k, 10)[0])[:4]
    assert np.allclose(coarse, true_levels(k)[:4], atol=1e-9)
unit = t * g**2 / 4
assert abs(unit * mathieu_a(0, v0 / (2 * unit)) - mean_depth
           - true_levels(0.0)[0]) < 1e-7

# Lattice sums against the Fourier construction of the same matrices
for k in ks:
    hp, q = plane_wave_h(k, 14)
    rows = []
    for kind, al in orbitals:
        ft = (2 * al / np.pi)**0.25 * np.sqrt(np.pi / al) * np.exp(-q**2 / (4 * al))
        if kind == "p":
            ft = -1j * q / np.sqrt(al) * ft
        rows.append(ft / np.sqrt(a))
    c = np.array(rows)
    h, s = pair(k, 4)
    assert np.allclose(c.conj() @ c.T, s, atol=1e-10)
    assert np.allclose(c.conj() @ hp @ c.T, h, atol=1e-8)

# Interlacing and floor for every order of adding the orbitals
for order in permutations(range(4)):
    for k in ks:
        old, floor = None, true_levels(k)
        for size in range(1, 5):
            new = levels(bloch(h_cell, k, full, order[:size]),
                         bloch(s_cell, k, full, order[:size]))
            assert np.all(new >= floor[:size] - 1e-6)
            if old is not None:
                assert np.all(new[:-1] <= old + 1e-6)
                assert np.all(old <= new[1:] + 1e-6)
            old = new

print(f"lattice constant {a:.1f} angstrom; cosine amplitude {v0:.1f} eV")
print(f"mean potential {-mean_depth:.1f} eV; hbar^2/2m = {t:.4f} eV angstrom^2")
print("orbital exponents (1/angstrom^2):", orbitals)
print(f"k = pi/2a = {k_mid:.4f} 1/angstrom; k = pi/a = {k_edge:.4f} 1/angstrom")
print("Exact matrices at k = pi/2a, ordered levels (eV):")
for size in range(1, 5):
    print(f"  N={size}:", np.round(levels(*pair(k_mid, size)), 4))
print("  true levels:", np.round(true_levels(k_mid)[:4], 4))
smallest = np.linalg.eigvalsh(pair(k_mid, 4)[1])[0]
print(f"  smallest eigenvalue of exact S, N=4: {smallest:.5f}")

# An uncoupled orbital leaves the level in place
gamma3, gamma4 = levels(*pair(0.0, 3)), levels(*pair(0.0, 4))
assert np.max(np.abs(pair(0.0, 4)[0][:3, 3])) < 1e-10
assert abs(gamma3[0] - gamma4[0]) < 1e-7
print("k = 0, exact matrices, levels N=3 (eV):", np.round(gamma3, 4))
print("k = 0, exact matrices, levels N=4 (eV):", np.round(gamma4, 4))

# Cut matrices with positive overlap: still sinking, but through the floor
cases = [("on-site S, full H, k=0", 0.0, full, 0, 4),
         ("nearest-neighbour H, full S, k=pi/2a", k_mid, 1, full, 4),
         ("both nearest-neighbour, k=pi/2a", k_mid, 1, 1, 3)]
for name, k, hr, sr, top in cases:
    floor, ladder = true_levels(k)[0], []
    old = None
    for size in range(1, top + 1):
        h_cut, s_cut = pair(k, size, hr, sr)
        assert np.linalg.eigvalsh(s_cut)[0] > 0
        new = levels(h_cut, s_cut)
        if old is not None:
            assert np.all(new[:-1] <= old + 1e-7)
        old = new
        ladder.append(new[0])
        h, s = pair(k, size)
        e, vec = eigh(h, s)
        c = vec[:, 0]
        change = (c.conj() @ ((h_cut - h) - e[0] * (s_cut - s)) @ c).real
        norm = 1 + (c.conj() @ (s_cut - s) @ c).real
        bound = e[0] + change / norm
        assert new[0] <= bound + 1e-8
        if size == 3:
            kept = (e[0], change, norm, bound, new[0])
    assert ladder[-1] < floor - 1e-3
    print(f"{name}: true lowest level {floor:.4f} eV")
    print("  cut lowest level for N=1,2,..(eV):", np.round(ladder, 4))
    print("  N=3: exact-matrix level %.4f eV, numerator %.4f eV, norm %.4f,"
          % kept[:3])
    print("       quotient bound %.4f eV, cut level %.4f eV" % kept[3:])

# Here a reach of 2 or more puts the lowest level back above the true one;
# growing basis and range together can raise the level
floor = true_levels(k_mid)[0]
exact3 = levels(*pair(k_mid, 3))[0]
by_reach = [levels(*pair(k_mid, 3, r, r))[0] for r in (1, 2, 3, 4)]
assert abs(by_reach[3] - exact3) < 1e-4
exact4 = levels(*pair(k_mid, 4))[0]
assert exact4 > by_reach[0] + 1e-3
print("k=pi/2a, N=3, cut minus true level for reach 1,2,3,4 (meV):",
      np.round(1000 * (np.array(by_reach) - floor), 3))
miss = by_reach[0] - floor
print(f"  reach 1 violation: {miss:.5f} eV = {miss / hartree:.6f} hartree")
print(f"  rise from N=3 reach 1 to N=4 full range: {exact4 - by_reach[0]:.4f} eV")

# One to two orbitals: product rule for the two new roots
for hr in (1, full):
    for k in ks:
        h2, s2 = pair(k, 2, hr, 1)
        old = (h2[0, 0] / s2[0, 0]).real
        roots = eig(h2, s2, right=False)
        coupling = abs(h2[0, 1] - old * s2[0, 1])**2
        det_s = np.linalg.det(s2).real
        assert np.isclose(np.prod(old - roots), -coupling / det_s,
                          rtol=1e-6, atol=1e-9)

fine = np.linspace(0, np.pi / a, 1001)
bad = [k for k in fine if np.linalg.eigvalsh(pair(k, 2, 1, 1)[1])[0] < 0]
assert len(bad) > 0
print(f"N=2, nearest-neighbour S indefinite from k = {bad[0] * a / np.pi:.3f} pi/a"
      f" to {bad[-1] * a / np.pi:.3f} pi/a")
exact_s, cut_s = pair(k_edge, 2)[1], pair(k_edge, 2, 1, 1)[1]
print(f"k=pi/a: det S exact {np.linalg.det(exact_s).real:.6f}, "
      f"cut {np.linalg.det(cut_s).real:.6f}")
print("  exact matrices N=1, N=2 (eV):", np.round(levels(*pair(k_edge, 1)), 4),
      np.round(levels(*pair(k_edge, 2)), 4))
print(f"  true lowest level {true_levels(k_edge)[0]:.4f} eV")

# Both cut alike: spurious deep level, independent of the energy zero
h2, s2 = pair(k_edge, 2, 1, 1)
old_joint = (h2[0, 0] / s2[0, 0]).real
roots, vectors = eig(h2, s2)
order = np.argsort(roots.real)
roots, vectors = roots[order], vectors[:, order]
norms = np.array([(v.conj() @ s2 @ v).real for v in vectors.T])
assert np.max(np.abs(roots.imag)) < 1e-8 and np.sum(norms < 0) == 1
assert roots[0].real < true_levels(k_edge)[0] - 1
shifted = np.sort(eig(h2 + mean_depth * s2, s2, right=False).real)
assert np.allclose(shifted, roots.real + mean_depth, atol=1e-8)
print(f"  both cut: N=1 {old_joint:.4f} eV; N=2 (eV):", np.round(roots.real, 4))
print("  both cut: c^dagger S c of the two unit vectors:", np.round(norms, 4))

# Only S cut: the outcome depends on the energy zero
h2, s2 = pair(k_edge, 2, full, 1)
old_s = (h2[0, 0] / s2[0, 0]).real
roots = eig(h2, s2, right=False)
assert np.max(np.abs(roots.imag)) < 1e-8
risen = np.sort(roots.real)
assert risen[0] > old_s + 0.01
print(f"  only S cut: N=1 {old_s:.4f} eV; N=2 (eV):", np.round(risen, 4))
print(f"  only S cut: rise of lowest level {risen[0] - old_s:.4f} eV")
h_zero = h2 + mean_depth * exact_s
roots = eig(h_zero, s2, right=False)
assert np.max(np.abs(roots.imag)) > 1e-3
print(f"  only S cut, energies raised by {mean_depth:.1f} eV, N=2 roots (eV):",
      np.round(roots, 4))
print("all tests passed")
```

Running it gives:

```
lattice constant 3.0 angstrom; cosine amplitude 10.0 eV
mean potential -1.0 eV; hbar^2/2m = 3.8100 eV angstrom^2
orbital exponents (1/angstrom^2): [('s', 0.9), ('s', 0.2), ('s', 2.0), ('p', 0.6)]
k = pi/2a = 0.5236 1/angstrom; k = pi/a = 1.0472 1/angstrom
Exact matrices at k = pi/2a, ordered levels (eV):
  N=1: [-3.0087]
  N=2: [-3.0479 12.9223]
  N=3: [-3.1094 12.5703 36.3032]
  N=4: [-3.1139 10.0463 26.0687 55.3869]
  true levels: [-3.114   9.9358 25.7089 50.4495]
  smallest eigenvalue of exact S, N=4: 0.00209
k = 0, exact matrices, levels N=3 (eV): [-3.6336 17.8435 66.0703]
k = 0, exact matrices, levels N=4 (eV): [-3.6336 15.6328 17.8435 66.0703]
on-site S, full H, k=0: true lowest level -3.6336 eV
  cut lowest level for N=1,2,..(eV): [-3.7024 -4.3652 -5.0815 -5.0815]
  N=3: exact-matrix level -3.6336 eV, numerator -0.4931 eV, norm 0.8643,
       quotient bound -4.2042 eV, cut level -5.0815 eV
nearest-neighbour H, full S, k=pi/2a: true lowest level -3.1140 eV
  cut lowest level for N=1,2,..(eV): [-3.0087 -3.0676 -3.1556 -3.1835]
  N=3: exact-matrix level -3.1094 eV, numerator -0.0386 eV, norm 1.0000,
       quotient bound -3.1480 eV, cut level -3.1556 eV
both nearest-neighbour, k=pi/2a: true lowest level -3.1140 eV
  cut lowest level for N=1,2,..(eV): [-3.0087 -3.0605 -3.1365]
  N=3: exact-matrix level -3.1094 eV, numerator -0.0249 eV, norm 1.0044,
       quotient bound -3.1341 eV, cut level -3.1365 eV
k=pi/2a, N=3, cut minus true level for reach 1,2,3,4 (meV): [-22.563   4.58    4.58    4.579]
  reach 1 violation: -0.02256 eV = -0.000829 hartree
  rise from N=3 reach 1 to N=4 full range: 0.0226 eV
N=2, nearest-neighbour S indefinite from k = 0.845 pi/a to 1.000 pi/a
k=pi/a: det S exact 0.001763, cut -0.045757
  exact matrices N=1, N=2 (eV): [-2.3986] [-2.463  37.1716]
  true lowest level -2.4657 eV
  both cut: N=1 -2.3986 eV; N=2 (eV): [-7.3633 -2.4555]
  both cut: c^dagger S c of the two unit vectors: [-0.037   0.5403]
  only S cut: N=1 -2.3986 eV; N=2 (eV): [-2.3224 -1.5191]
  only S cut: rise of lowest level 0.0762 eV
  only S cut, energies raised by 1.0 eV, N=2 roots (eV): [-1.4402-0.2785j -1.4402+0.2785j]
all tests passed
```
